# AFQMC cost at fixed total error and fixed error per electron: test program

```python
"""
Result under test: if the AFQMC local-energy variance is proportional to the
electron number N and its correlation time is independent of N, then
    (total-energy error)^2 = D*N/X,    X = walkers * imaginary time.
With step cost N^p, production cost goes as N^(p+1) at fixed total error and
as N^(p-1) at fixed error per electron, until equilibration dominates.

Model: half-filled open Hubbard chain, L sites = N electrons, hoppings
alternating 1 and 0.5, repulsion U = 1. Energy unit: strong hopping t.
Imaginary time is in 1/t. Auxiliary fields couple to the site spin n_up-n_dn.
Particle-hole symmetry gives n_dn = 1-n_up and the spin-down overlap, so
only the spin-up determinant has to be stored.
"""
from itertools import combinations
import numpy as np
from scipy.linalg import expm
from scipy.sparse.linalg import LinearOperator, eigsh

U = 1.0
DT = 0.05
POPS, WALKERS = 100, 10       # independent populations, walkers in each
rng = np.random.default_rng(2718)


def chain(L):
    hop = np.array([1.0 if i % 2 == 0 else 0.5 for i in range(L - 1)])
    K = -np.diag(hop, 1) - np.diag(hop, -1)
    e, v = np.linalg.eigh(K)
    return hop, K, e[:L // 2], v[:, :L // 2]


def exact_energies(L, steps):
    """Ground energy, and stationary mixed energies of the split propagator,
    from the full space of spin-up times spin-down determinants."""
    hop, _, _, T = chain(L)
    configs = list(combinations(range(L), L // 2))
    index = {c: k for k, c in enumerate(configs)}
    d = len(configs)
    occ = np.zeros((d, L))
    K1 = np.zeros((d, d))
    for k, c in enumerate(configs):
        occ[k, list(c)] = 1.0
        for i in range(L - 1):
            if (i in c) != (i + 1 in c):
                moved = tuple(sorted(set(c) ^ {i, i + 1}))
                K1[index[moved], k] = -hop[i]
    V = U * occ @ occ.T
    amp = np.array([np.linalg.det(T[list(c), :]) for c in configs])
    trial = np.outer(amp, amp)

    def apply_h(psi):
        return K1 @ psi + psi @ K1 + V * psi

    op = LinearOperator((d * d, d * d), dtype=float,
                        matvec=lambda x: apply_h(x.reshape(d, d)).ravel())
    ground = eigsh(op, k=1, which='SA', v0=trial.ravel(),
                   return_eigenvectors=False)[0]
    mixed = []
    for dt in steps:
        half = expm(-0.5 * dt * K1)
        boltz = np.exp(-dt * V)
        psi = trial.copy()
        for _ in range(int(round(25 / dt))):
            psi = half @ (boltz * (half @ psi @ half)) @ half
            psi /= np.linalg.norm(psi)
        mixed.append(np.sum(trial * apply_h(psi)) / np.sum(trial * psi))
    return ground, np.array(mixed)


def run_afqmc(L, free_steps=40, relax_steps=40, measure_steps=160):
    """Unconstrained AFQMC. Walkers are normalized to unit overlap matrix."""
    _, K, e_occ, T = chain(L)
    half = expm(-0.5 * DT * K)
    lam = np.exp(-0.5 * DT * e_occ)
    g = np.sqrt(DT * U)
    total = POPS * WALKERS
    theta = np.repeat(T[None, :, :], total, axis=0)
    logw = np.zeros(total)
    series, variances = [], []
    smallest_overlap = np.inf
    for step in range(1, free_steps + relax_steps + measure_steps + 1):
        theta = (half @ theta) / lam
        spin = 2 * np.sum(theta * T, axis=2) - 1
        shift = g * spin
        x = rng.standard_normal((total, L)) + shift
        theta = np.exp(g * x)[:, :, None] * theta
        S = T.T @ theta
        det = np.linalg.det(S)
        smallest_overlap = min(smallest_overlap, det.min())
        logw += (2 * np.log(det) - g * x.sum(1)
                 + np.sum(-x * shift + 0.5 * shift**2, axis=1))
        theta = (half @ (theta @ np.linalg.inv(S))) / lam
        if step == free_steps:           # no branching has happened so far
            w = np.exp(logw - logw.max())
            fraction = w.sum()**2 / (total * np.sum(w**2))
        if step > free_steps + relax_steps:
            n = np.sum(theta * T, axis=2)
            energy = 2 * e_occ.sum() + U * np.sum(n * (1 - n), axis=1)
            w = np.exp(logw - logw.max())
            mean = np.sum(w * energy) / w.sum()
            variances.append(np.sum(w * (energy - mean)**2) / w.sum())
            wp = w.reshape(POPS, WALKERS)
            ep = energy.reshape(POPS, WALKERS)
            series.append(np.sum(wp * ep, axis=1) / wp.sum(1))
        if step >= free_steps and step % 5 == 0:   # comb in each population
            lw = logw.reshape(POPS, WALKERS)
            wp = np.exp(lw - lw.max(1, keepdims=True))
            cum = np.cumsum(wp, axis=1) / wp.sum(1, keepdims=True)
            teeth = (rng.random((POPS, 1)) + np.arange(WALKERS)) / WALKERS
            pick = np.sum(cum[:, None, :] < teeth[:, :, None], axis=2)
            pick = np.minimum(pick, WALKERS - 1)
            pick = pick + WALKERS * np.arange(POPS)[:, None]
            theta = theta[pick.ravel()]
            logw = np.zeros(total)
    assert smallest_overlap > 0          # no sign problem in this chain
    series = np.array(series)

    def block_variance(length):
        blocks = series.reshape(-1, length, POPS).mean(1)
        return blocks.var(ddof=1)

    pop_means = series.mean(0)
    return dict(E=series.mean(), err=pop_means.std(ddof=1) / np.sqrt(POPS),
                var=np.mean(variances), short=block_variance(40),
                long=block_variance(80), loss=-np.log(fraction))


def exponent(x, y):
    return np.polyfit(np.log(x), np.log(y), 1)[0]


# Exact references and the size dependence of the time-step bias
exact = {L: exact_energies(L, [DT, 2 * DT]) for L in (4, 6, 8)}
bias = {L: exact[L][1] - exact[L][0] for L in exact}
for L in bias:
    assert abs(bias[L][1] / bias[L][0] - 4) < 0.15      # quadratic in step
first = bias[6][0] - bias[4][0]
second = bias[8][0] - bias[6][0]
assert abs(second / first - 1) < 0.25    # equal increments up to end effects
kappa = second / (2 * DT**2)

# Actual AFQMC runs
sizes = np.array([4, 8, 12, 16])
runs = {L: run_afqmc(int(L)) for L in sizes}
var = np.array([runs[L]['var'] for L in sizes])
short = np.array([runs[L]['short'] for L in sizes])
long_ = np.array([runs[L]['long'] for L in sizes])
loss = np.array([runs[L]['loss'] for L in sizes])
block_time = 80 * DT
noise = long_ * WALKERS * block_time     # D*N measured at each size
for L in (4, 8):
    # allowance: sampling error plus the order-1/population control bias
    allowance = 4 * runs[L]['err'] + noise[list(sizes).index(L)] / (2 * WALKERS)
    assert abs(runs[L]['E'] - exact[L][1][0]) < allowance

a_var, a_err, a_loss = (exponent(sizes, y) for y in (var, long_, loss))
# Tolerances cover chain-end effects and about 10% noise in each variance
assert abs(a_var - 1) < 0.25
assert abs(a_err - 1) < 0.40
assert abs(a_loss - 1) < 0.45
# Doubling the run length halves the squared error, less a correction
# because the shorter block holds only a few correlation times
halving = np.mean(short / long_)
assert 1.4 < halving < 2.2

D = np.mean(noise / sizes)
s2 = np.mean(var / sizes)
t_c = D / s2
free_time = 40 * DT
lam_loss = np.mean(loss / sizes) / free_time
N_weight = 1 / (lam_loss * t_c)

# Cost estimate
eps_total, eps_per = 0.01, 1e-4
W_eq, T_eq = 200, 5.0
floor = W_eq * T_eq
N_star = D / (eps_per**2 * floor)


def full_cost(N, p):
    return N**p * (floor + D * N / (N * eps_per)**2) / DT


for p in (3, 4):
    for ratio in (0.1, 1.0, 10.0):
        N = ratio * N_star
        h = 1e-4
        slope = (np.log(full_cost(N * np.exp(h), p))
                 - np.log(full_cost(N * np.exp(-h), p))) / (2 * h)
        assert abs(slope - (p - 1 / (1 + ratio))) < 1e-6

print(f"Hubbard chain: hoppings 1 and 0.5 t, U = {U} t, step = {DT} /t")
print(f"populations = {POPS}, walkers in each = {WALKERS}")
for L in (4, 8):
    print(f"N={L}: exact ground energy = {exact[L][0]:.5f} t")
    print(f"N={L}: exact energy at this step = {exact[L][1][0]:.5f} t")
    print(f"N={L}: AFQMC energy = {runs[L]['E']:.5f} +- {runs[L]['err']:.5f} t")
for k, L in enumerate(sizes):
    print(f"N={L}: local-energy variance = {var[k]:.5f} t^2, "
          f"squared error of a run of {block_time:.0f}/t = {long_[k]:.3e} t^2")
    print(f"N={L}: -ln(effective fraction) after {free_time:.0f}/t "
          f"without branching = {loss[k]:.3f}")
print(f"fitted power of N, local-energy variance = {a_var:.2f}")
print(f"fitted power of N, squared error = {a_err:.2f}")
print(f"fitted power of N, -ln(effective fraction) = {a_loss:.2f}")
print(f"squared error, half-length over full-length run = {halving:.2f}")
print(f"variance per electron s^2 = {s2:.5f} t^2")
print(f"noise constant D = {D:.5f} t")
print(f"correlation time t_c = D/s^2 = {t_c:.2f} /t")
print(f"weight-loss rate lambda = {lam_loss:.4f} t per electron")
print(f"size limit 1/(lambda t_c) = {N_weight:.0f} electrons")
for L in (4, 6, 8):
    print(f"N={L}: time-step bias at {DT}/t = {bias[L][0]:.3e} t, "
          f"at {2*DT}/t = {bias[L][1]:.3e} t")
print(f"bias coefficient kappa = {kappa:.5f} t^3 per electron")
print(f"targets: total {eps_total} t, per electron {eps_per} t")
for N in (50, 100, 200):
    n_tot = D * N / eps_total**2 / DT
    n_per = D * N / (N * eps_per)**2 / DT
    print(f"N={N}: walker steps, fixed total = {n_tot:.3e}, "
          f"fixed per electron = {n_per:.3e}")
    for p in (4, 3):
        print(f"N={N}, p={p}: cost/c, fixed total = {n_tot*N**p:.3e}, "
              f"fixed per electron = {n_per*N**p:.3e}")
print(f"equilibration: {W_eq} walkers for {T_eq} /t = {floor/DT:.3e} steps")
print(f"equilibration crossover N* = {N_star:.0f} electrons")
b_total = 0.001
for N in (50, 200):
    dt_N = np.sqrt(b_total / (abs(kappa) * N))
    print(f"N={N}: step for total bias {b_total} t = {dt_N:.4f} /t, "
          f"walker steps = {D*N/eps_total**2/dt_N:.3e}")
print("checks complete")
```

Running it gives:

```
Hubbard chain: hoppings 1 and 0.5 t, U = 1.0 t, step = 0.05 /t
populations = 100, walkers in each = 10
N=4: exact ground energy = -3.23850 t
N=4: exact energy at this step = -3.23829 t
N=4: AFQMC energy = -3.23868 +- 0.00069 t
N=8: exact ground energy = -6.59876 t
N=8: exact energy at this step = -6.59834 t
N=8: AFQMC energy = -6.59651 +- 0.00089 t
N=4: local-energy variance = 0.00760 t^2, squared error of a run of 4/t = 8.096e-05 t^2
N=4: -ln(effective fraction) after 2/t without branching = 0.097
N=8: local-energy variance = 0.01417 t^2, squared error of a run of 4/t = 1.510e-04 t^2
N=8: -ln(effective fraction) after 2/t without branching = 0.193
N=12: local-energy variance = 0.02122 t^2, squared error of a run of 4/t = 2.865e-04 t^2
N=12: -ln(effective fraction) after 2/t without branching = 0.262
N=16: local-energy variance = 0.02811 t^2, squared error of a run of 4/t = 3.727e-04 t^2
N=16: -ln(effective fraction) after 2/t without branching = 0.333
fitted power of N, local-energy variance = 0.94
fitted power of N, squared error = 1.13
fitted power of N, -ln(effective fraction) = 0.89
squared error, half-length over full-length run = 1.96
variance per electron s^2 = 0.00180 t^2
noise constant D = 0.00086 t
correlation time t_c = D/s^2 = 0.48 /t
weight-loss rate lambda = 0.0114 t per electron
size limit 1/(lambda t_c) = 183 electrons
N=4: time-step bias at 0.05/t = 2.158e-04 t, at 0.1/t = 8.597e-04 t
N=6: time-step bias at 0.05/t = 3.194e-04 t, at 0.1/t = 1.272e-03 t
N=8: time-step bias at 0.05/t = 4.229e-04 t, at 0.1/t = 1.685e-03 t
bias coefficient kappa = 0.02071 t^3 per electron
targets: total 0.01 t, per electron 0.0001 t
N=50: walker steps, fixed total = 8.628e+03, fixed per electron = 3.451e+04
N=50, p=4: cost/c, fixed total = 5.393e+10, fixed per electron = 2.157e+11
N=50, p=3: cost/c, fixed total = 1.079e+09, fixed per electron = 4.314e+09
N=100: walker steps, fixed total = 1.726e+04, fixed per electron = 1.726e+04
N=100, p=4: cost/c, fixed total = 1.726e+12, fixed per electron = 1.726e+12
N=100, p=3: cost/c, fixed total = 1.726e+10, fixed per electron = 1.726e+10
N=200: walker steps, fixed total = 3.451e+04, fixed per electron = 8.628e+03
N=200, p=4: cost/c, fixed total = 5.522e+13, fixed per electron = 1.381e+13
N=200, p=3: cost/c, fixed total = 2.761e+11, fixed per electron = 6.903e+10
equilibration: 200 walkers for 5.0 /t = 2.000e+04 steps
equilibration crossover N* = 86 electrons
N=50: step for total bias 0.001 t = 0.0311 /t, walker steps = 1.388e+04
N=200: step for total bias 0.001 t = 0.0155 /t, walker steps = 1.110e+05
checks complete
```
